**Threefold gamma surface fixed by two stacking energies**

The program examines the first-shell glide energy $\gamma(\mathbf u)=c_0+c\sum\cos(\mathbf G_i\cdot\mathbf u)+s\sum\sin(\mathbf G_i\cdot\mathbf u)$, where $\mathbf u$ is the displacement of the upper half crystal and $\mathbf G_i$ are three shortest reciprocal vectors. With perfect stacking at zero, the intrinsic-fault energy $\gamma_I$ and atop energy $\gamma_T$ give $c_0=(\gamma_I+\gamma_T)/3$, $c=-(\gamma_I+\gamma_T)/9$ and $s=(\gamma_T-\gamma_I)/(3\sqrt3)$. It asserts that these coefficients agree with direct pair sums for a smooth interaction, and that the sine part reverses with the stacking order. It also asserts the energies of the six stationary points found by root search for three energy ratios, the curvatures at the three stackings, and the vanishing of the second shell there. For a narrow pair interaction the direct barrier is only 0.39 of the one-shell value. In the example with rough 4H-SiC parameters, the one-shell barrier is 0.67 J/m², while a relaxed Morse-bond model with the same atop energy gives about 1.6 to 2.3 J/m² over the decay constants tried. The output thus shows that two stacking energies fix the truncated surface but do not ensure a reliable barrier.

## Program and output

```python
# RESULT UNDER TEST
# Glide energy per area between close-packed layers, first Fourier shell only:
#   gamma(u) = c0 + c*sum cos(G_i.u) + s*sum sin(G_i.u),  gamma(0) = 0
#   c0 = (gI+gT)/3, c = -(gI+gT)/9, s = (gT-gI)/(3 sqrt 3)
# u: displacement of the upper half; a: in-plane lattice constant;
# gI: intrinsic-fault energy at u=(0,b); gT: atop energy at u=(0,-b); b=a/sqrt 3.
# Saddle energy: (gI+gT)^3 / (9 (gI^2 - gI gT + gT^2)).
import numpy as np
from scipy import constants as const
from scipy.optimize import root, minimize_scalar

R3 = np.sqrt(3.0)


def shell(a):
    g = 4 * np.pi / (R3 * a)
    return g * np.array([[0, 1], [R3 / 2, -0.5], [-R3 / 2, -0.5]])


def coefficients(gI, gT):
    return (gI + gT) / 3, -(gI + gT) / 9, (gT - gI) / (3 * R3)


def gamma(u, gI, gT, a):
    c0, c, s = coefficients(gI, gT)
    phase = np.asarray(u) @ shell(a).T
    return c0 + c * np.cos(phase).sum(-1) + s * np.sin(phase).sum(-1)


def gradient(u, gI, gT, a):
    _, c, s = coefficients(gI, gT)
    G = shell(a)
    phase = G @ u
    return (-c * np.sin(phase) + s * np.cos(phase)) @ G


def saddle_energy(gI, gT):
    return (gI + gT)**3 / (9 * (gI**2 - gI * gT + gT**2))


def saddle_position(gI, gT, a):
    t = 2 * np.arctan2(gI + gT, R3 * (gT - gI))
    return R3 * a * t / (2 * np.pi)


def lattice(a, n):
    i, j = np.meshgrid(np.arange(-n, n + 1), np.arange(-n, n + 1))
    return np.column_stack([(a * (i + j / 2)).ravel(),
                            (a * R3 / 2 * j).ravel()])


# ---- Direct pair sums between two half crystals (two layers each), a = 1
SITES = lattice(1.0, 9)
B1 = 1 / R3


def direct_energy(u, width, order=1):
    """Gaussian repulsion; order=-1 reverses the stacking sequence."""
    u = np.atleast_2d(u)
    total = np.zeros(len(u))
    for k, pairs in ((1, 1), (2, 2), (3, 1)):
        offset = u + np.array([0, order * k * B1])
        r2 = ((offset[:, None, :] - SITES[None])**2).sum(-1)
        r2 = r2 + (k * np.sqrt(2 / 3))**2
        total += pairs * np.exp(-r2 / (2 * width**2)).sum(1)
    return total


N = 12
f1, f2 = np.meshgrid(np.arange(N) / N, np.arange(N) / N, indexing="ij")
cell = np.column_stack([(f1 + f2 / 2).ravel(), (R3 / 2 * f2).ravel()])
stackings = np.array([[0, 0], [0, B1], [0, -B1]])
path = np.column_stack([np.zeros(401), np.linspace(0, B1, 401)])
barrier_ratio = {}
for width in (0.6, 0.2):
    e0, eI, eT = direct_energy(stackings, width)
    gI, gT = eI - e0, eT - e0
    direct_barrier = direct_energy(path, width).max() - e0
    barrier_ratio[width] = direct_barrier / saddle_energy(gI, gT)
    if width == 0.6:
        smooth_ratio = gI / gT
        surface = direct_energy(cell, width) - e0
        F = np.fft.fft2(surface.reshape(N, N)) / N**2
        c0, c, s = coefficients(gI, gT)
        first = np.array([F[0, 1], F[1, 0], F[-1, -1]])
        assert np.allclose(first, (c - 1j * s) / 2, rtol=0, atol=1e-5 * gT)
        assert abs(F[0, 0] - c0) < 1e-5 * gT
        smooth_error = np.abs(surface - gamma(cell, gI, gT, 1)).max() / gT
        assert smooth_error < 1e-5
        # Reversed stacking: fault lies at -b and the sine part changes sign.
        back = direct_energy(cell, width, -1).reshape(N, N)
        assert abs(np.fft.fft2(back)[0, 1] / N**2
                   - (c + 1j * s) / 2) < 1e-5 * gT
assert abs(barrier_ratio[0.6] - 1) < 1e-4   # path grid has 401 points
assert abs(barrier_ratio[0.2] - 1) > 0.1    # narrow forces break truncation

# ---- All stationary points in one cell, and curvatures
to_fraction = np.linalg.inv(np.array([[1, 0.5], [0, R3 / 2]]))
G1 = 4 * np.pi / R3
for gI, gT in ((0.2, 1.0), (-0.1, 1.0), (0.8, 1.0)):
    found = []
    for start in cell + np.array([0.013, 0.021]):
        x = root(gradient, start, args=(gI, gT, 1.0), tol=1e-12).x
        if np.linalg.norm(gradient(x, gI, gT, 1.0)) > 1e-8:
            continue
        q = to_fraction @ x
        if all(np.abs((q - p) - np.round(q - p)).max() > 1e-4
               for p, _ in found):
            found.append((q, gamma(x, gI, gT, 1.0)))
    us = saddle_energy(gI, gT)
    energies = sorted(e for _, e in found)
    assert len(energies) == 6
    assert np.allclose(energies, sorted([0, gI, gT, us, us, us]), atol=1e-8)
    ys = saddle_position(gI, gT, 1.0)
    assert np.linalg.norm(gradient(np.array([0, ys]), gI, gT, 1.0)) < 1e-10
    h = 1e-3
    ex, ey = np.array([h, 0]), np.array([0, h])
    expected = G1**2 / 6 * np.array([gI + gT, gT - 2 * gI, gI - 2 * gT])
    for p, k in zip(stackings, expected):
        def g(v):
            return gamma(v, gI, gT, 1.0)
        hxx = (g(p + ex) + g(p - ex) - 2 * g(p)) / h**2
        hyy = (g(p + ey) + g(p - ey) - 2 * g(p)) / h**2
        hxy = (g(p + ex + ey) + g(p - ex - ey)
               - g(p + ex - ey) - g(p - ex + ey)) / (4 * h**2)
        assert np.allclose([hxx, hyy, hxy], [k, k, 0], atol=1e-3)

# ---- Worked example: basal glide in the 4H-SiC regime (rough inputs)
a = 0.308            # nm
gI, gT = 15.0, 6000.0  # mJ/m^2
layer_spacing = 0.252  # nm
b = a / R3
c0, c, s = coefficients(gI, gT)
us = saddle_energy(gI, gT)
ys = saddle_position(gI, gT, a)
line = np.column_stack([np.zeros(4001), np.linspace(0, b, 4001)])
assert abs(gamma(line, gI, gT, a).max() / us - 1) < 1e-6
assert abs((gT + 4 * gI) / 9 / us - 1) < 1e-3
full_slip = gamma(np.array([a / 2, 0]), gI, gT, a)
assert abs(full_slip - 4 * (gI + gT) / 9) < 1e-8 * gT
G = 4 * np.pi / (R3 * a)
curvature = G**2 * (gI + gT) / 6                 # mJ/m^2/nm^2
modulus = curvature * 1e-3 * 1e18 * layer_spacing * 1e-9 / 1e9  # GPa
balance_stress = gI * 1e-3 / (b * 1e-9) / 1e6    # MPa
area = R3 / 2 * a**2                            # nm^2
fault_meV = gI * 1e-3 * area * 1e-18 / const.e * 1e3

# ---- Neglected second shell: invisible at the three stackings
V = shell(a)
K = np.array([V[0] - V[1], V[1] - V[2], V[2] - V[0]])


def second_shell(u):
    return (1 - np.cos(np.asarray(u) @ K.T)).sum(-1)


assert np.allclose(second_shell(stackings * a), 0, atol=1e-12)
assert abs(second_shell(np.array([0, b / 2])) - 4) < 1e-12

# Morse bonds across the plane, spacing relaxed at each displacement
atoms = lattice(a, 4)
bond = a * np.sqrt(3 / 8)
heights = np.linspace(0, 0.4, 801)


def relaxed_bonds(y, decay):
    lateral2 = ((np.array([0, b + y]) - atoms)**2).sum(1)
    r = np.sqrt(lateral2[None] + heights[:, None]**2)
    e = np.exp(-decay * (r - bond))
    return (e * e - 2 * e).sum(1).min()


bond_ratio = {}
for decay in (15.0, 20.0, 25.0):
    base = relaxed_bonds(0, decay)
    top = max(relaxed_bonds(y, decay) for y in np.linspace(0, b, 61))
    bond_ratio[decay] = (top - base) / (relaxed_bonds(-b, decay) - base)
    assert bond_ratio[decay] > 2 / 9   # at least twice the one-shell 1/9
us_bond = bond_ratio[20.0] * gT
c2 = (us_bond - us) / 4
two_shell = (gamma(line, gI, gT, a) + c2 * second_shell(line)).max()
assert abs(two_shell / us_bond - 1) < 0.01

# ---- Neglected electron capture: well depth balanced by depletion charging
# (Fermi-level offset omitted, so sheet and gain are upper estimates)
depth_eV, eps_r = 0.2, 10.0
eps = eps_r * const.epsilon_0
capture = {}
for donors_cm3 in (1e16, 1e19):
    nd = donors_cm3 * 1e6
    sheet = np.sqrt(8 * eps * nd * depth_eV / const.e)
    gain = 2 / 3 * sheet * depth_eV * const.e

    def energy(x):
        n = x * sheet
        z = np.linspace(0, n / (2 * nd), 2001)
        field = const.e * nd * z / eps
        stored = 2 * np.trapezoid(eps * field**2 / 2, z) if hasattr(
            np, "trapezoid") else 2 * np.trapz(eps * field**2 / 2, z)
        return (stored - n * depth_eV * const.e) / gain
    best = minimize_scalar(energy, bounds=(0.1, 3), method="bounded")
    assert abs(best.x - 1) < 1e-3 and abs(best.fun + 1) < 1e-5
    capture[donors_cm3] = (sheet * 1e-4, gain * 1e3)

# ---- Neglected vibrations: classical free energy of six modes per cell
T, mode_shift = 450.0, 0.01
vibration = 6 * const.k * T * np.log(1 + mode_shift) / (area * 1e-18) * 1e3

print("TESTS ON DIRECT PAIR SUMS")
print(f"fault/atop energy ratio, width 0.6 a: {smooth_ratio:.4f}")
print(f"largest surface error / atop energy, width 0.6 a: {smooth_error:.1e}")
for w, r in barrier_ratio.items():
    print(f"direct barrier / one-shell barrier, width {w} a: {r:.4f}")
print("EXAMPLE INPUTS")
print(f"lattice constant a: {a:.3f} nm")
print(f"intrinsic-fault energy: {gI:.1f} mJ/m2")
print(f"atop energy: {gT:.0f} mJ/m2")
print(f"layer spacing: {layer_spacing:.3f} nm")
print("EXAMPLE RESULTS")
print(f"partial displacement b: {b:.4f} nm")
print(f"reciprocal length G: {G:.3f} 1/nm")
print(f"c0: {c0:.2f} mJ/m2")
print(f"c: {c:.2f} mJ/m2")
print(f"s: {s:.2f} mJ/m2")
print(f"saddle position: {ys:.5f} nm = {ys / b:.4f} b")
print(f"saddle energy: {us:.2f} mJ/m2 = {us * 1e-3:.4f} J/m2")
print(f"small-fault estimate of saddle: {(gT + 4 * gI) / 9:.2f} mJ/m2")
print(f"straight full-slip midpoint energy: {full_slip:.2f} mJ/m2")
print(f"full-slip / partial barrier: {full_slip / us:.3f}")
print(f"curvature at perfect stacking: {curvature:.4g} mJ/m2/nm2")
print(f"curvature times layer spacing: {modulus:.1f} GPa")
print(f"shear stress balancing fault energy: {balance_stress:.1f} MPa")
print(f"area per cell: {area:.5f} nm2")
print(f"fault energy per cell: {fault_meV:.2f} meV")
print("NEGLECTED EFFECTS")
print(f"Morse bond length: {bond:.4f} nm")
for decay, r in bond_ratio.items():
    print(f"bond-model barrier/atop, decay {decay:.0f} 1/nm: {r:.3f}")
print(f"bond-model barrier, decay 20 1/nm: {us_bond:.0f} mJ/m2")
print(f"bond-model / one-shell barrier: {us_bond / us:.2f}")
print(f"second-shell coefficient needed: {c2:.0f} mJ/m2")
print(f"its size relative to |c|: {c2 / abs(c):.2f}")
print(f"quantum-well depth: {depth_eV:.2f} eV; permittivity: {eps_r:.0f}")
for nd, (sheet, gain) in capture.items():
    print(f"donors {nd:.0e} cm-3: captured sheet at most {sheet:.2e} cm-2")
    print(f"  gain at most {gain:.3f} mJ/m2 = {100 * gain / gI:.2f} % of fault")
print(f"temperature: {T:.0f} K; mode shift: {100 * mode_shift:.0f} %")
print(f"classical vibrational free-energy change: {vibration:.2f} mJ/m2")
print("finished without a failed check")
```

It prints:

```
TESTS ON DIRECT PAIR SUMS
fault/atop energy ratio, width 0.6 a: 0.1238
largest surface error / atop energy, width 0.6 a: 6.6e-09
direct barrier / one-shell barrier, width 0.6 a: 1.0000
direct barrier / one-shell barrier, width 0.2 a: 0.3920
EXAMPLE INPUTS
lattice constant a: 0.308 nm
intrinsic-fault energy: 15.0 mJ/m2
atop energy: 6000 mJ/m2
layer spacing: 0.252 nm
EXAMPLE RESULTS
partial displacement b: 0.1778 nm
reciprocal length G: 23.556 1/nm
c0: 2005.00 mJ/m2
c: -668.33 mJ/m2
s: 1151.81 mJ/m2
saddle position: 0.08928 nm = 0.5021 b
saddle energy: 673.36 mJ/m2 = 0.6734 J/m2
small-fault estimate of saddle: 673.33 mJ/m2
straight full-slip midpoint energy: 2673.33 mJ/m2
full-slip / partial barrier: 3.970
curvature at perfect stacking: 5.563e+05 mJ/m2/nm2
curvature times layer spacing: 140.2 GPa
shear stress balancing fault energy: 84.4 MPa
area per cell: 0.08215 nm2
fault energy per cell: 7.69 meV
NEGLECTED EFFECTS
Morse bond length: 0.1886 nm
bond-model barrier/atop, decay 15 1/nm: 0.274
bond-model barrier/atop, decay 20 1/nm: 0.333
bond-model barrier/atop, decay 25 1/nm: 0.383
bond-model barrier, decay 20 1/nm: 1998 mJ/m2
bond-model / one-shell barrier: 2.97
second-shell coefficient needed: 331 mJ/m2
its size relative to |c|: 0.50
quantum-well depth: 0.20 eV; permittivity: 10
donors 1e+16 cm-3: captured sheet at most 2.97e+11 cm-2
  gain at most 0.064 mJ/m2 = 0.42 % of fault
donors 1e+19 cm-3: captured sheet at most 9.40e+12 cm-2
  gain at most 2.009 mJ/m2 = 13.39 % of fault
temperature: 450 K; mode shift: 1 %
classical vibrational free-energy change: 4.51 mJ/m2
finished without a failed check
```
